**Dimerization and its suppression by smearing in the half-filled Su-Schrieffer-Heeger chain**

For alternating displacements $u$, hopping $t_0$, hopping change $\alpha$ per unit bond length and spring constant $K$, the electronic force is $(16\alpha^2/\pi t_0)\,u\,[\ln(2t_0/\alpha u)-1]$ at small $u$. Balance with the springs gives $2\alpha u/t_0=(4/e)e^{-1/\lambda}$ for small $\lambda=4\alpha^2/(\pi Kt_0)$. The program asserts that the force on one displaced atom of a diagonalized 400-site ring agrees with the elliptic formula, and with its smeared form for Fermi-Dirac and Gaussian occupations. It also asserts that energy minima agree with the force balance and with the exponential law plus its first correction for three spring constants. Critical smearings $\sigma_c$ found from the free energy are compared with $e^\gamma\Delta_0/\pi$ (Fermi-Dirac) and $e^{\gamma/2}\Delta_0$ (Gaussian), where $\Delta_0$ is half the unsmeared gap given by the exponential law and $\gamma$ is Euler's constant. For $t_0=3$ eV, $\alpha=4$ eV/Å and $K=20$ eV/Å², the output shows $u=0.0294$ Å, a gap of 0.940 eV, and critical smearings of 0.264 eV and 0.620 eV. The distortion shrinks continuously as Fermi-Dirac smearing grows, and at $1.05\,\sigma_c$ the free energy rises with $u$ for both kinds of smearing.

## Verification by program

```python
"""Dimerization of the half-filled Su-Schrieffer-Heeger chain.

Result under test: for displacements u_n = (-1)^n u the electronic force is
    f = A u D(z),  A = 16 alpha^2/(pi t0),  z = 2 alpha u/t0,
    D = (K(m)-E(m))/m, m = 1-z^2,  D -> ln(4/z) - 1 for small z,
and balance with the spring force 4 K u gives z0 = (4/e) exp(-1/lam),
lam = 4 alpha^2/(pi K t0).  Smearing of width sigma removes the dimerization
at sigma_c = exp(gamma)/pi * Delta0 (Fermi-Dirac) or exp(gamma/2) * Delta0
(Gaussian), where Delta0 = 2 t0 z0 is half the gap.
t0: hopping (eV), alpha: its change with bond length (eV/A),
K: spring constant (eV/A^2).  Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk, erf, erfc

t0, alpha, K_main = 3.0, 4.0, 20.0
A = 16 * alpha**2 / (np.pi * t0)
M = 4000
k_mesh = (np.arange(M) + 0.5) * np.pi / (2 * M)


def level_free_energy(e, sigma, kind):
    """Free energy of one spin orbital at chemical potential zero."""
    if kind == "none":
        return np.minimum(e, 0.0)
    x = e / sigma
    if kind == "fermi":
        return -sigma * np.logaddexp(0.0, -x)
    return 0.5 * e * erfc(x) - sigma * np.exp(-x * x) / (2 * np.sqrt(np.pi))


def band(z):
    return 2 * t0 * np.sqrt(np.cos(k_mesh)**2 + (z * np.sin(k_mesh))**2)


def electronic(z, sigma=0.0, kind="none"):
    """Electronic free energy per site relative to the uniform chain."""
    e, e_ref = band(z), band(0.0)
    pair = level_free_energy(e, sigma, kind) + level_free_energy(-e, sigma, kind)
    ref = (level_free_energy(e_ref, sigma, kind)
           + level_free_energy(-e_ref, sigma, kind))
    return np.mean(pair - ref)


def total(z, K, sigma=0.0, kind="none"):
    u = t0 * z / (2 * alpha)
    return electronic(z, sigma, kind) + 2 * K * u**2


def numeric_force(u, sigma=0.0, kind="none", h=1e-5):
    to_z = 2 * alpha / t0
    return -(electronic(to_z * (u + h), sigma, kind)
             - electronic(to_z * (u - h), sigma, kind)) / (2 * h)


def D_elliptic(z):
    m = 1 - z * z
    return (ellipk(m) - ellipe(m)) / m


def D_smeared(z, sigma, kind):
    def integrand(k):
        w = np.sqrt(np.cos(k)**2 + (z * np.sin(k))**2)
        y = 2 * t0 * w / sigma
        g = np.tanh(y / 2) if kind == "fermi" else erf(y)
        return np.sin(k)**2 * g / w
    return quad(integrand, 0, np.pi / 2, limit=300, epsabs=1e-11, epsrel=1e-10)[0]


def inverse_lambda(K):
    return np.pi * K * t0 / (4 * alpha**2)


def z_law(K):
    return 4 / np.e * np.exp(-inverse_lambda(K))


def minimum(K, sigma=0.0, kind="none", lo=1e-5, hi=0.3):
    return minimize_scalar(lambda z: total(z, K, sigma, kind), bounds=(lo, hi),
                           method="bounded", options={"xatol": 1e-10}).x


# --- Real-space ring: spectrum, energy and the force on a single atom ---
N_ring, u_ring, h_atom = 400, 0.03, 1e-4


def ring(shift):
    """Levels and spring energy with atom 0 moved by shift."""
    pos = u_ring * (-1.0)**np.arange(N_ring)
    pos[0] += shift
    stretch = np.roll(pos, -1) - pos
    hop = t0 - alpha * stretch
    H = np.zeros((N_ring, N_ring))
    i = np.arange(N_ring)
    j = (i + 1) % N_ring
    H[i, j] = -hop
    H[j, i] = -hop
    return np.linalg.eigvalsh(H), 0.5 * K_main * np.sum(stretch**2)


levels, _ = ring(0.0)
z_ring = 2 * alpha * u_ring / t0
ring_gap = levels[N_ring // 2] - levels[N_ring // 2 - 1]
ring_energy = 2 * np.sum(levels[:N_ring // 2]) / N_ring
assert abs(ring_gap - 8 * alpha * u_ring) < 1e-9
assert abs(ring_energy + 4 * t0 / np.pi * ellipe(1 - z_ring**2)) < 1e-9
plus, spring_plus = ring(h_atom)
minus, spring_minus = ring(-h_atom)
ring_force = -2 * (np.sum(plus[:N_ring // 2])
                   - np.sum(minus[:N_ring // 2])) / (2 * h_atom)
ring_spring = -(spring_plus - spring_minus) / (2 * h_atom)
formula_force = A * u_ring * D_elliptic(z_ring)
assert abs(ring_force - formula_force) < 1e-5
assert abs(ring_spring + 4 * K_main * u_ring) < 1e-6
for kind in ("fermi", "gauss"):
    smeared = -2 * np.sum(level_free_energy(plus, 0.2, kind)
                          - level_free_energy(minus, 0.2, kind)) / (2 * h_atom)
    assert abs(smeared - A * u_ring * D_smeared(z_ring, 0.2, kind)) < 1e-5

print(f"t0 = {t0:.1f} eV, alpha = {alpha:.1f} eV/A, K = {K_main:.1f} eV/A^2")
print(f"lambda = {1/inverse_lambda(K_main):.4f}, 1/lambda = {inverse_lambda(K_main):.4f}")
print(f"A = 16 alpha^2/(pi t0) = {A:.3f} eV/A^2")
print(f"Ring of {N_ring} sites at u = {u_ring:.3f} A:")
print(f"  gap = {ring_gap:.4f} eV, energy per site = {ring_energy:.6f} eV")
print(f"  electronic force, one atom moved = {ring_force:.5f} eV/A")
print(f"  electronic force, elliptic formula = {formula_force:.5f} eV/A")
print(f"  spring force = {ring_spring:.5f} eV/A")

# --- Logarithmic force at small u, with the size of its first correction ---
print("u (A) | electronic force | log form | spring size (eV/A)")
for u in (0.005, 0.01, 0.02, 0.03, 0.05):
    z = 2 * alpha * u / t0
    L = np.log(4 / z)
    exact, log_form = numeric_force(u), A * u * (L - 1)
    correction = A * u * z**2 * (3 * L - 4) / 4
    assert abs(exact - log_form - correction) < 0.1 * correction + 1e-6
    print(f"  {u:.3f} | {exact:.5f} | {log_form:.5f} | {4*K_main*u:.5f}")

# --- Equilibrium: energy minimum, exact balance, exponential law ---
print("K (eV/A^2) | u minimum (A) | u exponential law (A) | ratio")
for K in (20.0, 30.0, 40.0):
    z0 = z_law(K)
    z_min = minimum(K, lo=0.2 * z0, hi=3 * z0)
    z_balance = brentq(lambda z: D_elliptic(z) - inverse_lambda(K),
                       0.2 * z0, 3 * z0, xtol=1e-14)
    assert abs(z_min / z_balance - 1) < 2e-5
    rel_shift = z0**2 * (3 * inverse_lambda(K) - 1) / 4
    assert abs(z_min / z0 - 1 - rel_shift) < 0.1 * rel_shift + 2e-5
    scale = t0 / (2 * alpha)
    print(f"  {K:.0f} | {scale*z_min:.6f} | {scale*z0:.6f} | {z_min/z0:.5f}")

# A balance with both hoppings positive needs lam < 4/pi, i.e. K t0 > alpha^2.
z_grid = np.linspace(0.02, 0.999, 300)
too_soft = np.array([total(z, 0.975 * alpha**2 / t0) for z in z_grid])
just_stiff = np.array([total(z, 1.05 * alpha**2 / t0) for z in z_grid])
assert np.all(np.diff(too_soft) < 0)
assert np.diff(just_stiff)[0] < 0 < np.diff(just_stiff)[-1]

z_eq = minimum(K_main)
u_eq = t0 * z_eq / (2 * alpha)
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"Main case: z = {z_eq:.5f}, law z0 = {z_law(K_main):.5f}")
print(f"  u = {u_eq:.5f} A = {u_eq/bohr:.5f} bohr")
print(f"  gap = {4*t0*z_eq:.4f} eV = {4*t0*z_eq/hartree:.5f} hartree")

# --- Energy gain, stiffness at the minimum, largest net force ---


def gain_and_stiffness(K):
    z = minimum(K)
    u, h = t0 * z / (2 * alpha), 1e-5
    net = [numeric_force(v) - 4 * K * v for v in (u + h, u - h)]
    return -total(z, K), -(net[0] - net[1]) / (2 * h)


gain_30, stiff_30 = gain_and_stiffness(30.0)
assert abs(gain_30 / (t0 * z_law(30.0)**2 / np.pi) - 1) < 2e-3
assert abs(stiff_30 / A - 1) < 3e-3
gain_main, stiff_main = gain_and_stiffness(K_main)
gain_law = t0 * z_law(K_main)**2 / np.pi
print(f"  energy gain per site = {1000*gain_main:.3f} meV, law {1000*gain_law:.3f} meV")
print(f"  stiffness at minimum = {stiff_main:.3f} eV/A^2, law {A:.3f} eV/A^2")
u_law = t0 * z_law(K_main) / (2 * alpha)
peak = minimize_scalar(lambda u: -(numeric_force(u) - 4 * K_main * u),
                       bounds=(0.1 * u_law, 0.9 * u_law), method="bounded",
                       options={"xatol": 1e-9})
assert abs(-peak.fun / (A * u_law / np.e) - 1) < 0.01
assert abs(peak.x / (u_law / np.e) - 1) < 0.02
print(f"  largest net force = {-peak.fun:.4f} eV/A at u = {peak.x:.5f} A")
print(f"  law: {A*u_law/np.e:.4f} eV/A at u = {u_law/np.e:.5f} A")

# --- Smeared force is the derivative of the free energy, not of the energy ---
u_s, sigma_s, h_s = 0.02, 0.15, 1e-5


def band_energy(u):
    e = band(2 * alpha * u / t0)
    return -np.mean(e * np.tanh(e / (2 * sigma_s)))


force_F = numeric_force(u_s, sigma_s, "fermi")
force_E = -(band_energy(u_s + h_s) - band_energy(u_s - h_s)) / (2 * h_s)
force_occ = A * u_s * D_smeared(2 * alpha * u_s / t0, sigma_s, "fermi")
assert abs(force_F - force_occ) < 1e-5
assert abs(force_E - force_occ) > 0.01
print(f"Fermi-Dirac sigma = {sigma_s:.2f} eV, u = {u_s:.3f} A:")
print(f"  force from occupied states = {force_occ:.5f} eV/A")
print(f"  -dF/du = {force_F:.5f} eV/A, -dE/du = {force_E:.5f} eV/A")

# --- Critical smearing from the sign of the free-energy change at tiny z ---
factor = {"fermi": np.exp(np.euler_gamma) / np.pi,
          "gauss": np.exp(np.euler_gamma / 2)}
critical = {}
for kind in ("fermi", "gauss"):
    for K, tolerance in ((K_main, 3e-3), (30.0, 5e-4)):
        law = factor[kind] * 2 * t0 * z_law(K)
        found = brentq(lambda s: total(1e-4, K, s, kind) / 1e-8,
                       0.5 * law, 2 * law, xtol=1e-10)
        assert abs(found / law - 1) < tolerance
        if K == K_main:
            critical[kind] = found
            print(f"sigma_c {kind}: {found:.5f} eV, law {law:.5f} eV,"
                  f" factor {factor[kind]:.4f}")
kelvin = critical["fermi"] * const.e / const.k
print(f"  Fermi-Dirac sigma_c as a temperature = {kelvin:.0f} K")

# --- Suppression of the dimerization as the smearing grows ---
print("sigma/sigma_c (Fermi-Dirac) | sigma (eV) | u (A) | u/u(0)")
previous = z_eq
for ratio in (0.25, 0.50, 0.75, 0.90, 0.95, 0.99):
    s = ratio * critical["fermi"]
    z_s = minimum(K_main, s, "fermi")
    z_root = brentq(lambda z: D_smeared(z, s, "fermi") - inverse_lambda(K_main),
                    1e-5, 0.3, xtol=1e-12)
    assert abs(z_s / z_root - 1) < 2e-4
    assert z_s < previous
    previous = z_s
    print(f"  {ratio:.2f} | {s:.4f} | {t0*z_s/(2*alpha):.5f} | {z_s/z_eq:.4f}")
for kind in ("fermi", "gauss"):
    above = [total(z, K_main, 1.05 * critical[kind], kind)
             for z in np.linspace(0.0, 0.9, 200)]
    assert np.all(np.diff(above) > 0)
print("At 1.05 sigma_c the free energy rises with u: no dimerization")
print("PASS")
```

Printed output:

```
t0 = 3.0 eV, alpha = 4.0 eV/A, K = 20.0 eV/A^2
lambda = 0.3395, 1/lambda = 2.9452
A = 16 alpha^2/(pi t0) = 27.162 eV/A^2
Ring of 400 sites at u = 0.030 A:
  gap = 0.9600 eV, energy per site = -3.861507 eV
  electronic force, one atom moved = 2.38308 eV/A
  electronic force, elliptic formula = 2.38308 eV/A
  spring force = -2.40000 eV/A
u (A) | electronic force | log form | spring size (eV/A)
  0.005 | 0.63891 | 0.63883 | 0.40000
  0.010 | 1.08992 | 1.08939 | 0.80000
  0.020 | 1.80569 | 1.80222 | 1.60000
  0.030 | 2.38308 | 2.37293 | 2.40000
  0.050 | 3.29919 | 3.26112 | 4.00000
K (eV/A^2) | u minimum (A) | u exponential law (A) | ratio
  20 | 0.029371 | 0.029020 | 1.01210
  30 | 0.006661 | 0.006655 | 1.00097
  40 | 0.001526 | 0.001526 | 1.00007
Main case: z = 0.07832, law z0 = 0.07739
  u = 0.02937 A = 0.05550 bohr
  gap = 0.9399 eV = 0.03454 hartree
  energy gain per site = 5.794 meV, law 5.719 meV
  stiffness at minimum = 26.631 eV/A^2, law 27.162 eV/A^2
  largest net force = 0.2906 eV/A at u = 0.01074 A
  law: 0.2900 eV/A at u = 0.01068 A
Fermi-Dirac sigma = 0.15 eV, u = 0.020 A:
  force from occupied states = 1.70869 eV/A
  -dF/du = 1.70869 eV/A, -dE/du = 1.94383 eV/A
sigma_c fermi: 0.26366 eV, law 0.26324 eV, factor 0.5669
sigma_c gauss: 0.62049 eV, law 0.61966 eV, factor 1.3346
  Fermi-Dirac sigma_c as a temperature = 3060 K
sigma/sigma_c (Fermi-Dirac) | sigma (eV) | u (A) | u/u(0)
  0.25 | 0.0659 | 0.02935 | 0.9992
  0.50 | 0.1318 | 0.02813 | 0.9578
  0.75 | 0.1977 | 0.02285 | 0.7780
  0.90 | 0.2373 | 0.01552 | 0.5284
  0.95 | 0.2505 | 0.01122 | 0.3820
  0.99 | 0.2610 | 0.00510 | 0.1738
At 1.05 sigma_c the free energy rises with u: no dimerization
PASS
```
